# Two-Step Tunnelling Through an Interlayer Trap: Best Position and Exponent: verification in Python

```python
"""
Two-step tunnelling through one trap in an insulating interlayer.
Result under test: with leg rates G1 = nu*exp(-2*kappa*x) and
G2 = nu*exp(-2*kappa*(d-x)), the steady two-step rate is largest at x = d/2,
where it equals (nu/2)*exp(-kappa*d); direct tunnelling is nu*exp(-2*kappa*d).
d: thickness, x: trap position from the metal, kappa: decay constant,
nu: attempt rate, phi: barrier height, fL, fR: occupations of the two sides.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import digamma

# ---------- exact scattering: barrier with a delta-well trap ----------
# Units hbar = 1 and hbar^2/(2m) = 1; barrier height 2, trap level near 1.


def incident_amplitude(energy, thickness, position, well):
    """Incident amplitude for unit transmitted amplitude."""
    k = np.sqrt(energy + 0j)
    q = np.sqrt(2.0 - energy + 0j)

    def back(psi, slope, length):
        c, s = np.cosh(q * length), np.sinh(q * length)
        return psi * c - slope * s / q, slope * c - psi * q * s

    psi, slope = back(1.0 + 0j, 1j * k, thickness - position)
    slope = slope + well * psi
    psi, slope = back(psi, slope, position)
    return 0.5 * (psi + slope / (1j * k))


def resonance(thickness, position):
    """Total width and energy-integrated transmission over 2*pi."""
    e, h = 1.0 + 0j, 1e-5
    for _ in range(12):
        a = incident_amplitude(e, thickness, position, 2.0)
        da = (incident_amplitude(e + h, thickness, position, 2.0)
              - incident_amplitude(e - h, thickness, position, 2.0)) / (2 * h)
        e = e - a / da
    half = abs(e.imag)
    top = np.arctan(30.0)

    def integrand(t):
        a = incident_amplitude(e.real + half * np.tan(t),
                               thickness, position, 2.0)
        return half / np.cos(t) ** 2 / abs(a) ** 2

    area = quad(integrand, -top, top, limit=200)[0]
    # the cut Lorentzian tails are restored by their known fraction
    return 2 * half, area / (2 * top / np.pi) / (2 * np.pi)


width_mid, rate_mid = resonance(12.0, 6.0)
assert abs(rate_mid / (width_mid / 4) - 1) < 0.02
profile_error = 0.0
for offset in (-2.0, -1.0, 1.0, 2.0):
    ratio = resonance(12.0, 6.0 + offset)[1] / rate_mid
    profile_error = max(profile_error, abs(ratio * np.cosh(2 * offset) - 1))
assert profile_error < 0.02
slope_trap = np.log(resonance(14.0, 7.0)[1] / rate_mid) / 2
slope_direct = -np.log(abs(incident_amplitude(1.0, 14.0, 7.0, 0.0)
                           / incident_amplitude(1.0, 12.0, 6.0, 0.0)))
assert abs(slope_direct + 2) < 1e-3
assert abs(slope_trap + 1) < 0.01

# ---------- example parameters (rough, metal/Al2O3/n-Si regime) ----------
d, phi, mass, nu = 2.0, 2.0, 0.3, 1e13
temperature, bias = 300.0, 0.1
kT = const.k * temperature / const.e
h2_2me = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kappa = np.sqrt(mass * phi / h2_2me)
action = 2 * kappa * d


def steady_flux(g1, g2, fL=1.0, fR=0.0):
    """Net flux from the steady state of the empty/full master equation."""
    gain_in = g1 * fL + g2 * fR
    loss = g1 * (1 - fL) + g2 * (1 - fR)
    total = gain_in + loss
    p = np.linalg.solve([[gain_in / total, -loss / total], [1, 1]], [0, 1])
    return g1 * fL * p[0] - g1 * (1 - fL) * p[1]


def spin_flux(g1, g2):
    """Empty, up and down states; double occupation is forbidden."""
    s = g1 + g2
    p = np.linalg.solve([[-2 * g1 / s, g2 / s, g2 / s],
                         [g1 / s, -g2 / s, 0], [1, 1, 1]], [0, 0, 1])
    return 2 * g1 * p[0]


def legs(x, a1=1.0, a2=1.0):
    return a1 * np.exp(-2 * kappa * x), a2 * np.exp(-2 * kappa * (d - x))


def best_position(flux):
    r = minimize_scalar(lambda x: -np.log(flux(x)), bounds=(0, d),
                        method="bounded", options={"xatol": 1e-9})
    return r.x, np.exp(-r.fun)


g1, g2 = legs(0.8)
assert np.isclose(steady_flux(g1, g2, 0.8, 0.3),
                  0.5 * g1 * g2 / (g1 + g2), rtol=1e-8)
x_best, r_best = best_position(lambda x: steady_flux(*legs(x)))
assert abs(x_best - d / 2) < 1e-5
assert np.isclose(r_best, np.exp(-kappa * d) / 2, rtol=1e-8)
direct_rate, two_step_rate = nu * np.exp(-action), nu * r_best
gain = two_step_rate / direct_rate
fwhm = np.arccosh(2) / kappa
edge = brentq(lambda x: steady_flux(*legs(x)) - r_best / 2, d / 2, d)
assert abs(2 * (edge - d / 2) - fwhm) < 1e-6

spin_shift = np.log(2) / (4 * kappa)
x_spin, _ = best_position(lambda x: spin_flux(*legs(x)))
assert abs(x_spin - d / 2 - spin_shift) < 1e-5

# ---------- uniform trap density ----------
gd = 2 * np.arctan(np.tanh(kappa * d / 2))
layer = gd / (2 * kappa)
average = quad(lambda x: steady_flux(*legs(x)), 0, d,
               points=[d / 2], epsabs=1e-14)[0]
assert np.isclose(average, np.exp(-kappa * d) * layer, rtol=1e-6)
trap_density_cm3, supply_cm2 = 1e19, 1e13
areal_ratio = (trap_density_cm3 * average * 1e-7
               / (supply_cm2 * np.exp(-action)))
equal_density = trap_density_cm3 / areal_ratio

# ---------- tilted barrier: optimum at half the action ----------


def tilted_action(a, b):
    return 2 * quad(lambda x: np.sqrt(mass * (phi - bias * x / d) / h2_2me),
                    a, b)[0]


tilt_total = tilted_action(0, d)
x_half = brentq(lambda x: tilted_action(0, x) - tilt_total / 2, 0, d)
x_tilt, r_tilt = best_position(lambda x: steady_flux(
    np.exp(-tilted_action(0, x)), np.exp(-tilted_action(x, d))))
assert abs(x_tilt - x_half) < 1e-5
assert x_half < d / 2 - 1e-3
assert np.isclose(r_tilt, np.exp(-tilt_total / 2) / 2, rtol=1e-7)
field = bias / (d * 1e-7) / 1e6
breakdown = 8.0

# ---------- image force between two ideal metal plates ----------
eps_fast = 3.0


def image_energy(x):
    u = x / d
    return -coulomb / (2 * eps_fast * d) * (
        -np.euler_gamma - 0.5 * (digamma(u) + digamma(1 - u)))


n = np.arange(1, 20001)
explicit = -coulomb / (2 * eps_fast) * (
    1 / (2 * 0.6) + np.sum(n * d / ((n * d)**2 - 0.6**2) - 1 / (n * d)))
assert abs(image_energy(0.6) - explicit) < 1e-6
grid = (np.arange(20000) + 0.5) * d / 20000
image_action = 2 * np.mean(np.sqrt(
    mass * np.maximum(phi + image_energy(grid), 0) / h2_2me)) * d

# ---------- two-band dispersion in the insulator gap ----------
gap = 6.5
kappa_two = kappa * np.sqrt(1 - phi / gap)
coupling = 1j * np.sqrt(h2_2me / mass * gap) * kappa_two
levels = np.linalg.eigvals(np.array([[0, coupling], [coupling, -gap]]))
assert np.min(abs(levels + phi)) < 1e-8
two_band_action = 2 * kappa_two * d
transverse_change = action * (np.sqrt(1 + kT / phi) - 1)

# ---------- residual depletion barrier in the semiconductor ----------
# Parabolic profile, electrons at the bulk band edge. At this donor density
# silicon is degenerate: electrons at the Fermi level meet a smaller exponent
# and shift the optimum less.
donors_cm3, residual, eps_si = 1e20, 0.3, 11.7
depletion = np.sqrt(2 * eps_si * const.epsilon_0 * residual
                    / (const.e * donors_cm3 * 1e6)) * 1e9
depletion_results = []
for m_si in (0.19, 0.92):
    s_dep = 2 * quad(lambda x: np.sqrt(m_si * residual / h2_2me)
                     * (1 - x / depletion), 0, depletion)[0]
    shift = s_dep / (4 * kappa)
    x_dep, r_dep = best_position(
        lambda x: steady_flux(*legs(x, 1.0, np.exp(-s_dep))))
    assert s_dep < action and abs(x_dep - d / 2 - shift) < 1e-5
    assert np.isclose(r_dep, np.exp(-(action + s_dep) / 2) / 2, rtol=1e-7)
    depletion_results.append((m_si, s_dep, shift))

# ---------- lattice relaxation at the trap (classical phonons) ----------
relaxation, drive = 0.5, bias / 2


def fermi(e):
    return 0.5 * (1 - np.tanh((e - drive) / (2 * kT)))


def line(e):
    return (np.exp(-e**2 / (4 * relaxation * kT))
            / np.sqrt(4 * np.pi * relaxation * kT))


capture = quad(lambda e: fermi(e) * line(relaxation - e), -2, 3,
               points=[0, drive, relaxation], limit=300, epsabs=1e-13)[0]
release = quad(lambda e: (1 - fermi(e)) * line(relaxation + e), -3, 2,
               points=[-relaxation, 0, drive], limit=300, epsabs=1e-13)[0]
assert np.isclose(release / capture, np.exp(-drive / kT), rtol=1e-5)
# Net midplane flux relative to the elastic trap at the same bias.
slowdown = (capture - release) / np.tanh(drive / (2 * kT))

resonance_width = const.hbar / const.e * 2 * nu * np.exp(-kappa * d)
assert resonance_width < 1e-2 * kT

print(f"Exact scattering: slope of ln(direct) / kappa = {slope_direct:.4f}")
print(f"Exact scattering: slope of ln(trap) / kappa = {slope_trap:.4f}")
print(f"Exact scattering: largest profile error = {100*profile_error:.2f} %")
print(f"Interlayer thickness = {d:.1f} nm")
print(f"Barrier height = {phi:.1f} eV")
print(f"Insulator mass = {mass:.2f} electron masses")
print(f"Attempt rate = {nu:.1e} s^-1")
print(f"Temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"Decay constant kappa = {kappa:.3f} nm^-1")
print(f"Direct exponent 2 kappa d = {action:.2f}")
print(f"Two-step exponent kappa d = {action/2:.2f}")
print(f"Best trap position (numerical) = {x_best:.4f} nm")
print(f"Direct rate = {direct_rate:.3e} s^-1")
print(f"Two-step rate at midplane = {two_step_rate:.3e} s^-1")
print(f"Gain at midplane = {gain:.0f}")
print(f"Thickness for unit gain = {np.log(2)/kappa:.3f} nm")
print(f"Full width of position profile = {fwhm:.3f} nm")
print(f"Effective trap-layer width = {layer:.3f} nm")
print(f"Resonant trap density = {trap_density_cm3:.1e} cm^-3")
print(f"Areal density of direct attempts = {supply_cm2:.1e} cm^-2")
print(f"Areal flux ratio, traps/direct = {areal_ratio:.1f}")
print(f"Trap density for equal fluxes = {equal_density:.2e} cm^-3")
print(f"Resonance width = {resonance_width:.2e} eV")
print(f"Spin shift of optimum = {spin_shift:.3f} nm")
print(f"Interlayer bias = {bias:.2f} V; field = {field:.2f} MV/cm")
print(f"Rough breakdown field = {breakdown:.1f} MV/cm")
print(f"Field / breakdown field = {field/breakdown:.3f}")
print(f"Tilt shift of optimum = {x_half-d/2:.4f} nm")
print(f"Direct exponent with tilt = {tilt_total:.2f}")
print(f"Fast relative permittivity = {eps_fast:.1f}")
print(f"Image energy at midplane = {image_energy(d/2):.3f} eV")
print(f"Direct exponent with image force = {image_action:.2f}")
print(f"Gain with image force = {np.exp(image_action/2)/2:.0f}")
print(f"Insulator gap = {gap:.1f} eV")
print(f"Direct exponent, two-band = {two_band_action:.2f}")
print(f"Gain, two-band = {np.exp(two_band_action/2)/2:.0f}")
print(f"Exponent change, transverse energy kT = {transverse_change:.3f}")
print(f"Boltzmann factor over barrier = {np.exp(-phi/kT):.1e}")
print(f"Donor density = {donors_cm3:.1e} cm^-3")
print(f"Residual silicon barrier = {residual:.2f} eV")
print(f"Silicon relative permittivity = {eps_si:.1f}")
print(f"Depletion width = {depletion:.2f} nm")
for m_si, s_dep, shift in depletion_results:
    print(f"Si mass {m_si:.2f} m_e: depletion exponent = {s_dep:.2f}")
    print(f"Si mass {m_si:.2f} m_e: shift of optimum = {shift:.3f} nm")
print(f"Trap relaxation energy = {relaxation:.2f} eV")
print(f"Relaxation factor on two-step rate = {slowdown:.2e}")
print(f"Gain with trap relaxation = {gain*slowdown:.1f}")
print("all assertions hold")
```

Output:

```
Exact scattering: slope of ln(direct) / kappa = -2.0000
Exact scattering: slope of ln(trap) / kappa = -1.0000
Exact scattering: largest profile error = 0.11 %
Interlayer thickness = 2.0 nm
Barrier height = 2.0 eV
Insulator mass = 0.30 electron masses
Attempt rate = 1.0e+13 s^-1
Temperature = 300 K; kT = 0.0259 eV
Decay constant kappa = 3.968 nm^-1
Direct exponent 2 kappa d = 15.87
Two-step exponent kappa d = 7.94
Best trap position (numerical) = 1.0000 nm
Direct rate = 1.277e+06 s^-1
Two-step rate at midplane = 1.787e+09 s^-1
Gain at midplane = 1399
Thickness for unit gain = 0.175 nm
Full width of position profile = 0.332 nm
Effective trap-layer width = 0.198 nm
Resonant trap density = 1.0e+19 cm^-3
Areal density of direct attempts = 1.0e+13 cm^-2
Areal flux ratio, traps/direct = 55.4
Trap density for equal fluxes = 1.81e+17 cm^-3
Resonance width = 4.70e-06 eV
Spin shift of optimum = 0.044 nm
Interlayer bias = 0.10 V; field = 0.50 MV/cm
Rough breakdown field = 8.0 MV/cm
Field / breakdown field = 0.063
Tilt shift of optimum = -0.0064 nm
Direct exponent with tilt = 15.67
Fast relative permittivity = 3.0
Image energy at midplane = -0.166 eV
Direct exponent with image force = 13.35
Gain with image force = 396
Insulator gap = 6.5 eV
Direct exponent, two-band = 13.21
Gain, two-band = 369
Exponent change, transverse energy kT = 0.102
Boltzmann factor over barrier = 2.5e-34
Donor density = 1.0e+20 cm^-3
Residual silicon barrier = 0.30 eV
Silicon relative permittivity = 11.7
Depletion width = 1.97 nm
Si mass 0.19 m_e: depletion exponent = 2.41
Si mass 0.19 m_e: shift of optimum = 0.152 nm
Si mass 0.92 m_e: depletion exponent = 5.30
Si mass 0.92 m_e: shift of optimum = 0.334 nm
Trap relaxation energy = 0.50 eV
Relaxation factor on two-step rate = 4.17e-03
Gain with trap relaxation = 5.8
all assertions hold
```
